# Amphoteric silicon in GaAs: site ratio and saturation of electron density: a numerical check

```python
"""
Amphoteric silicon in GaAs: donors D = [Si_Ga+], acceptors A = [Si_As-].
Result under test: at fixed temperature and arsenic chemical potential,
    A/D = exp(2 (E_F - E_star)/kT) = (n/n0)^2 for non-degenerate electrons,
and n -> n0 = Nc exp(E_star/kT) as the total silicon content N grows.
E_F: Fermi level, E_star: level where both formation energies are equal,
n, p: electron and hole densities, ni: intrinsic density.
Energies in eV from the conduction edge, densities in cm^-3.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e
T_ANNEAL = 1100.0
KT = K_B * T_ANNEAL
GAP = 1.0                                  # rough gap at the anneal temperature
VALLEYS = {"Gamma": (0.067, 0.0), "L": (0.56, 0.25), "X": (0.85, 0.50)}
HOLE_MASS = 0.53
LATTICE_NM = 0.565
EPS_R = 12.9
SITES = 4.0 / (LATTICE_NM * 1e-7) ** 3     # sites per sublattice
E_DONOR, E_ACCEPTOR = 1.00, 0.90           # formation terms at reference mu_As
E_STAR = 0.5 * (E_ACCEPTOR - E_DONOR)


def band_dos(mass, kt=KT):
    """Effective density of states in cm^-3 for a density-of-states mass."""
    return 2e-6 * (mass * const.m_e * kt * const.e
                   / (2 * np.pi * const.hbar ** 2)) ** 1.5


U_STEP = 0.05
U = np.arange(0.0, 10.0, U_STEP)


def fermi_half(eta, nonpar=0.0):
    """Normalized Fermi integral of order 1/2; nonpar = alpha*kT (Kane band)."""
    x = U ** 2
    dos = U * np.sqrt(1 + nonpar * x) * (1 + 2 * nonpar * x)
    return 2 / np.sqrt(np.pi) * np.sum(2 * U * dos / (1 + np.exp(x - eta))) * U_STEP


NC = sum(band_dos(m) * np.exp(-off / KT) for m, off in VALLEYS.values())
NV = band_dos(HOLE_MASS)
NI = np.sqrt(NC * NV * np.exp(-GAP / KT))
N0 = NC * np.exp(E_STAR / KT)


def n_boltzmann(ef):
    return NC * np.exp(ef / KT)


def n_fermi(ef, alpha=0.0):
    """Fermi-Dirac density; alpha (1/eV) acts on the Gamma valley only."""
    return sum(band_dos(m) * fermi_half((ef - off) / KT,
                                        alpha * KT if name == "Gamma" else 0.0)
               for name, (m, off) in VALLEYS.items())


def holes(ef):
    return NV * np.exp(-(GAP + ef) / KT)


PAIR_BINDING = const.e / (4 * np.pi * const.epsilon_0 * EPS_R
                          * np.sqrt(3) / 4 * LATTICE_NM * 1e-9)


def equilibrium(total, mu_as=0.0, electrons=n_boltzmann, pairs=False, kappa=0.0):
    """Grand-canonical equilibrium; silicon potential is set by total content.
    kappa: ratio of (Si_Ga-V_Ga)2- to isolated donors at E_F = E_star."""
    def species(mu_si, ef):
        d = SITES * np.exp(-(E_DONOR - mu_si - mu_as + ef) / KT)
        a = SITES * np.exp(-(E_ACCEPTOR - mu_si + mu_as - ef) / KT)
        x = kappa * d * np.exp(3 * (ef - E_STAR) / KT)
        return d, a, x

    def fermi_level(mu_si):
        def charge(ef):
            d, a, x = species(mu_si, ef)
            return d + holes(ef) - a - 2 * x - electrons(ef)
        return brentq(charge, -1.5, 1.0)

    def content(mu_si):
        ef = fermi_level(mu_si)
        d, a, x = species(mu_si, ef)
        pair = 4 * d * a / SITES * np.exp(PAIR_BINDING / KT) if pairs else 0.0
        return d + a + x + 2 * pair, ef, d, a, pair

    mu = brentq(lambda m: np.log(content(m)[0] / total), -1.5, 2.5)
    _, ef, d, a, pair = content(mu)
    return {"ef": ef, "n": electrons(ef), "p": holes(ef),
            "D": d, "A": a, "pair": pair}


# ---- Test 1: explicit canonical sum over integer particle numbers ----------
def canonical_means(total_count, volume):
    """Mean n, A, D from counting site and carrier states; no mass action."""
    acc = np.arange(total_count + 1)[:, None]
    hole = np.arange(80)[None, :]
    don = total_count - acc
    elec = don - acc + hole
    s = SITES * volume
    log_sites = (2 * gammaln(s + 1) - gammaln(don + 1) - gammaln(s - don + 1)
                 - gammaln(acc + 1) - gammaln(s - acc + 1)
                 - (don * E_DONOR + acc * E_ACCEPTOR) / KT)
    ok = elec >= 0
    e_safe = np.where(ok, elec, 0)
    logw = (log_sites + e_safe * np.log(NC * volume) - gammaln(e_safe + 1)
            + hole * np.log(NV * np.exp(-GAP / KT) * volume) - gammaln(hole + 1))
    logw = np.where(ok, logw, -np.inf)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    return (w * elec).sum(), (w * acc).sum(), (w * don).sum()


COUNT0 = 2000
volume = COUNT0 / N0
log_n, log_ratio = [], []
for multiple in (0.2, 1.0, 5.0, 20.0):
    n_mean, a_mean, d_mean = canonical_means(int(multiple * COUNT0), volume)
    solved = equilibrium(multiple * N0)["n"]
    assert abs(n_mean / volume / solved - 1) < 5e-3    # finite-count fluctuations
    assert abs(a_mean / d_mean / (n_mean / COUNT0) ** 2 - 1) < 1e-2
    log_n.append(np.log(n_mean))
    log_ratio.append(np.log(a_mean / d_mean))
slope = np.polyfit(log_n, log_ratio, 1)[0]
assert abs(slope - 2) < 0.01

# ---- Test 2: closed neutrality relation, limit and approach ----------------
CONTENTS = (1e18, 1e19, 1e20)
table = [equilibrium(c) for c in CONTENTS]
for c, row in zip(CONTENTS, table):
    n = row["n"]
    closed = (n - NI ** 2 / n) * (N0 ** 2 + n ** 2) / (N0 ** 2 - n ** 2)
    assert abs(closed / c - 1) < 1e-6
assert table[0]["n"] < table[1]["n"] < table[2]["n"] < N0
net_limit = N0 - NI ** 2 / N0
far = equilibrium(100 * N0)
assert abs(far["n"] / (N0 * (1 - net_limit / (100 * N0))) - 1) < 5e-4
HUGE = 1e4 * N0                            # mathematical limit of the ideal model
limit = equilibrium(HUGE)
assert abs(limit["n"] / N0 - 1) < 2e-4
assert abs((limit["n"] - limit["p"]) / net_limit - 1) < 3e-4

# ---- Test 3: p-type case and arsenic pressure law --------------------------
MU_POOR = -0.5
p_case = equilibrium(HUGE, mu_as=MU_POOR)
n0_poor = N0 * np.exp(MU_POOR / KT)
p_small = equilibrium(1e17, mu_as=MU_POOR)
assert n0_poor < NI and p_case["p"] > p_case["n"]
assert abs(p_case["n"] / n0_poor - 1) < 1e-3
assert n0_poor < p_small["n"] < NI
low_pressure = equilibrium(HUGE, mu_as=0.5 * KT * np.log(0.1))
pressure_factor = low_pressure["n"] / limit["n"]
assert abs(pressure_factor / np.sqrt(0.1) - 1) < 1e-3

# ---- Test 4: Fermi statistics ----------------------------------------------
for eta in (-3.0, 0.0, 4.0):
    ref = float(mp.re(-mp.polylog(1.5, -mp.e ** eta)))
    assert abs(fermi_half(eta) / ref - 1) < 1e-8
n_sat_fd = n_fermi(E_STAR)
limit_fd = equilibrium(HUGE, electrons=n_fermi)
assert abs(limit_fd["n"] / n_sat_fd - 1) < 1e-3
below = equilibrium(100 * N0, electrons=n_fermi)
above = equilibrium(200 * N0, electrons=n_fermi)
exponent_fd = (np.log(above["A"] / above["D"]) - np.log(below["A"] / below["D"])) \
    / np.log(above["n"] / below["n"])
dn_deta = sum(band_dos(m) * float(mp.re(-mp.polylog(0.5, -mp.exp((E_STAR - off) / KT))))
              for m, off in VALLEYS.values())
exponent_formula = 2 * n_sat_fd / dn_deta
assert abs(exponent_fd / exponent_formula - 1) < 5e-3   # finite step in E_F
assert exponent_formula > 2.05
table_fd = [equilibrium(c, electrons=n_fermi) for c in CONTENTS]

# ---- Test 5: pairs keep the limit, charged complexes lower it --------------
paired = equilibrium(1e20, pairs=True)
paired_far = equilibrium(1e8 * N0, pairs=True)
assert paired["n"] < table[2]["n"]
assert abs(paired_far["n"] / N0 - 1) < 2e-3
KAPPA = 0.1
y_complex = brentq(lambda y: y ** 2 + 2 * KAPPA * y ** 3 - 1, 0, 1)
with_complex = equilibrium(HUGE, kappa=KAPPA)
assert abs(with_complex["n"] / N0 / y_complex - 1) < 1e-3

# ---- Sizes of other neglected effects --------------------------------------
alpha = (1 - VALLEYS["Gamma"][0]) ** 2 / GAP
n_sat_kane = n_fermi(E_STAR, alpha)
gamma_only = band_dos(VALLEYS["Gamma"][0]) * np.exp(E_STAR / KT)


def debye_nm(charges):
    return 1e9 * np.sqrt(EPS_R * const.epsilon_0 * KT / (const.e * charges * 1e6))


def coulomb_shift(length_nm):
    return const.e / (8 * np.pi * const.epsilon_0 * EPS_R * length_nm * 1e-9)


debye_el = debye_nm(N0)
debye_all = debye_nm(table[2]["n"] + table[2]["D"] + table[2]["A"])
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9 * EPS_R / VALLEYS["Gamma"][0]


def has_bound_state(screening):
    """Zero-energy s wave in a screened Coulomb well (lengths in Bohr radii)."""
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-r / screening) / r * y[0]],
                    (1e-6, 40 * screening), [1e-6, 1.0], rtol=1e-8, atol=1e-10)
    return bool(sol.y[1, -1] < 0 or sol.y[0].min() < 0)


assert has_bound_state(1.0)
assert not has_bound_state(debye_el / bohr_nm)
ACCEPTOR_LEVEL = 0.035                     # rough, above the valence edge
neutral_acceptor = 4 * np.exp(-(E_STAR + GAP - ACCEPTOR_LEVEL) / KT)
net_fd = n_sat_fd - holes(E_STAR)
kt_room = K_B * 300.0
ef_room = brentq(lambda e: band_dos(VALLEYS["Gamma"][0], kt_room)
                 * fermi_half(e / kt_room) - net_fd, -0.5, 0.8)

print(f"Anneal temperature: {T_ANNEAL:.0f} K, kT = {KT:.5f} eV")
print(f"Rough gap at anneal: {GAP:.2f} eV; hole mass {HOLE_MASS} m_e")
for name, (m, off) in VALLEYS.items():
    print(f"{name} valley: mass {m} m_e, offset {off:.2f} eV, "
          f"share {band_dos(m) * np.exp(-off / KT) / NC:.3f}")
print(f"Formation terms e_D, e_A: {E_DONOR:.2f}, {E_ACCEPTOR:.2f} eV")
print(f"E_star from conduction edge: {E_STAR:.3f} eV")
print(f"Sites per sublattice: {SITES:.3e} cm^-3")
print(f"Effective Nc (all valleys): {NC:.3e} cm^-3")
print(f"Nv: {NV:.3e} cm^-3; intrinsic density: {NI:.3e} cm^-3")
print(f"Boltzmann saturation density n0: {N0:.3e} cm^-3 = {N0 * 1e6:.3e} m^-3")
print(f"Frozen net donor density at saturation: {net_limit:.3e} cm^-3")
print(f"Exponent from canonical counting: {slope:.4f}")
for c, row, fd in zip(CONTENTS, table, table_fd):
    print(f"N = {c:.0e} cm^-3: n = {row['n']:.3e} cm^-3, A/D = "
          f"{row['A'] / row['D']:.4f}, n/n0 = {row['n'] / N0:.4f}")
    print(f"   D = {row['D']:.3e}, A = {row['A']:.3e}, "
          f"Fermi-Dirac n = {fd['n']:.3e} cm^-3")
print(f"At N = 100 n0: n/n0 = {far['n'] / N0:.4f}")
print(f"As2 pressure cut tenfold: n0 factor {pressure_factor:.4f}")
print(f"p-type case, mu_As shift {MU_POOR} eV: n = {p_case['n']:.3e}, "
      f"p = {p_case['p']:.3e} cm^-3")
print(f"Fermi-Dirac saturation density: {n_sat_fd:.3e} cm^-3 "
      f"({100 * (n_sat_fd / N0 - 1):+.1f} % from n0)")
print(f"Local exponent at saturation, Fermi-Dirac: {exponent_formula:.3f}")
print(f"Gamma nonparabolicity alpha: {alpha:.3f} 1/eV")
print(f"Fermi-Dirac saturation, only Gamma nonparabolic: {n_sat_kane:.3e} cm^-3 "
      f"({100 * (n_sat_kane / n_sat_fd - 1):+.1f} % from parabolic)")
print(f"Gamma valley alone, Boltzmann: {gamma_only:.3e} cm^-3")
print(f"Factor in n0 for +0.1 eV in E_star: {np.exp(0.1 / KT):.2f}")
print(f"Debye length, electrons at n0: {debye_el:.2f} nm, "
      f"shift {1000 * coulomb_shift(debye_el):.1f} meV")
print(f"Debye length with ions, N = 1e20 cm^-3: {debye_all:.2f} nm, "
      f"shift {1000 * coulomb_shift(debye_all):.1f} meV")
print(f"Gamma donor Bohr radius: {bohr_nm:.2f} nm; bound state at n0: "
      f"{has_bound_state(debye_el / bohr_nm)}")
print(f"Neutral-to-charged acceptor ratio at E_star: {neutral_acceptor:.2e}")
print(f"Point-charge pair binding: {PAIR_BINDING:.3f} eV")
print(f"With pairs, N = 1e20 cm^-3: n = {paired['n']:.3e} cm^-3, "
      f"Si in pairs {2 * paired['pair'] / 1e20:.3f}")
print(f"Vacancy complexes, kappa = {KAPPA}: limiting n/n0 = {y_complex:.4f}")
print(f"Fermi level after quench to 300 K (parabolic Gamma only): {ef_room:+.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Anneal temperature: 1100 K, kT = 0.09479 eV
Rough gap at anneal: 1.00 eV; hole mass 0.53 m_e
Gamma valley: mass 0.067 m_e, offset 0.00 eV, share 0.338
L valley: mass 0.56 m_e, offset 0.25 eV, share 0.584
X valley: mass 0.85 m_e, offset 0.50 eV, share 0.078
Formation terms e_D, e_A: 1.00, 0.90 eV
E_star from conduction edge: -0.050 eV
Sites per sublattice: 2.218e+22 cm^-3
Effective Nc (all valleys): 9.045e+18 cm^-3
Nv: 6.798e+19 cm^-3; intrinsic density: 1.269e+17 cm^-3
Boltzmann saturation density n0: 5.337e+18 cm^-3 = 5.337e+24 m^-3
Frozen net donor density at saturation: 5.334e+18 cm^-3
Exponent from canonical counting: 2.0014
N = 1e+18 cm^-3: n = 9.549e+17 cm^-3, A/D = 0.0320, n/n0 = 0.1789
   D = 9.690e+17, A = 3.101e+16, Fermi-Dirac n = 9.532e+17 cm^-3
N = 1e+19 cm^-3: n = 3.645e+18 cm^-3, A/D = 0.4663, n/n0 = 0.6828
   D = 6.820e+18, A = 3.180e+18, Fermi-Dirac n = 3.524e+18 cm^-3
N = 1e+20 cm^-3: n = 5.073e+18 cm^-3, A/D = 0.9035, n/n0 = 0.9505
   D = 5.254e+19, A = 4.746e+19, Fermi-Dirac n = 4.782e+18 cm^-3
At N = 100 n0: n/n0 = 0.9902
As2 pressure cut tenfold: n0 factor 0.3162
p-type case, mu_As shift -0.5 eV: n = 2.732e+16, p = 5.897e+17 cm^-3
Fermi-Dirac saturation density: 5.003e+18 cm^-3 (-6.3 % from n0)
Local exponent at saturation, Fermi-Dirac: 2.113
Gamma nonparabolicity alpha: 0.870 1/eV
Fermi-Dirac saturation, only Gamma nonparabolic: 5.549e+18 cm^-3 (+10.9 % from parabolic)
Gamma valley alone, Boltzmann: 1.803e+18 cm^-3
Factor in n0 for +0.1 eV in E_star: 2.87
Debye length, electrons at n0: 3.56 nm, shift 15.7 meV
Debye length with ions, N = 1e20 cm^-3: 0.80 nm, shift 69.6 meV
Gamma donor Bohr radius: 10.19 nm; bound state at n0: False
Neutral-to-charged acceptor ratio at E_star: 2.57e-04
Point-charge pair binding: 0.456 eV
With pairs, N = 1e20 cm^-3: n = 4.918e+18 cm^-3, Si in pairs 0.399
Vacancy complexes, kappa = 0.1: limiting n/n0 = 0.9191
Fermi level after quench to 300 K (parabolic Gamma only): +0.156 eV
ALL CHECKS PASSED
```
